# Fock–Darwin levels: from harmonic shells to Landau levels in a dot

## What goes wrong with half a theory

Take one electron in a flat quantum dot whose in-plane potential is a circular bowl, $\tfrac12 m\omega_0^2r^2$, with $\hbar\omega_0=3$ meV and effective mass $m=0.067$ electron masses. Apply a magnetic field $B=10$ T perpendicular to the plane. The cyclotron energy $\hbar\omega_c=\hbar eB/m$ is then 17.279 meV.

One could start from the oscillator and add the field to first order. The first excited shell lies at $2\hbar\omega_0=6$ meV, and its lower member would shift by $-\hbar\omega_c/2$ to $6-8.64=-2.64$ meV. That is impossible: the Hamiltonian is a sum of squares, so no energy can be negative.

One could instead start from the field and forget the bowl. All the lowest states would then sit at $\hbar\omega_c/2=8.639$ meV, with unlimited degeneracy. In the dot these states form a ladder, and its 36th member lies about 18 meV above its first.

Both failures are cured by solving the problem with bowl and field together. Spin and the interaction with other electrons are left out until their sizes are estimated below.

## First case: no field

Let the oscillator frequency be called $\Omega$. For now $\Omega=\omega_0$; the separate letter will pay off when the field is switched on. The Hamiltonian is

$$H_\Omega=\frac{p_x^2+p_y^2}{2m}+\frac12m\Omega^2(x^2+y^2).$$

I take the one-dimensional oscillator as known, including the completeness of its eigenfunctions. With

$$a_x=\sqrt{\frac{m\Omega}{2\hbar}}\,x+\frac{i\,p_x}{\sqrt{2m\hbar\Omega}},\qquad [a_x,a_x^\dagger]=1,$$

and the same for $y$, we have $H_\Omega=\hbar\Omega(a_x^\dagger a_x+a_y^\dagger a_y+1)$. Shell $N=n_x+n_y$ has energy $(N+1)\hbar\Omega$ and contains $N+1$ states.

The field will couple to angular momentum, so we need states with definite $L_z=xp_y-yp_x$. Inverting the definitions gives

$$x=\sqrt{\frac{\hbar}{2m\Omega}}(a_x+a_x^\dagger),\qquad p_x=-i\sqrt{\frac{m\hbar\Omega}{2}}(a_x-a_x^\dagger).$$

The square roots multiply to $\hbar/2$, hence

$$L_z=-\frac{i\hbar}{2}\left[(a_x+a_x^\dagger)(a_y-a_y^\dagger)-(a_y+a_y^\dagger)(a_x-a_x^\dagger)\right].$$

On expansion, the terms $a_xa_y$ and $a_x^\dagger a_y^\dagger$ cancel between the two products, and the mixed terms add in pairs:

$$L_z=i\hbar\,(a_y^\dagger a_x-a_x^\dagger a_y).$$

This is not diagonal in $n_x,n_y$. Circular combinations make it so:

$$a_+=\frac{a_x-ia_y}{\sqrt2},\qquad a_-=\frac{a_x+ia_y}{\sqrt2}.$$

They are two independent oscillators, because

$$[a_+,a_+^\dagger]=\tfrac12\big(1+(-i)(i)\big)=1,\qquad [a_+,a_-^\dagger]=\tfrac12\big(1+(-i)(-i)\big)=0,$$

with $[a_-,a_-^\dagger]=1$ in the same way. Their number operators are

$$a_\pm^\dagger a_\pm=\tfrac12\left[a_x^\dagger a_x+a_y^\dagger a_y\pm i(a_y^\dagger a_x-a_x^\dagger a_y)\right].$$

The sum and the difference of these two lines give

$$H_\Omega=\hbar\Omega(n_++n_-+1),\qquad L_z=\hbar(n_+-n_-),$$

where $n_\pm=0,1,2,\dots$ are the eigenvalues of $a_\pm^\dagger a_\pm$. A plus quantum carries angular momentum $+\hbar$, a minus quantum $-\hbar$.

No state is missing. Each operator $a_\pm^\dagger$ raises $n_x+n_y$ by one, so the states

$$|n_+,n_-\rangle=\frac{(a_+^\dagger)^{n_+}(a_-^\dagger)^{n_-}}{\sqrt{n_+!\,n_-!}}\,|0\rangle$$

with $n_++n_-=N$ lie in shell $N$. There are $N+1$ of them, and they are mutually orthogonal because their $L_z$ values differ. They therefore span the shell, and all shells together are complete.

As a test, the radial equation was solved by finite differences at $B=0$. It gave 1, 2, 3 and 4 states in the first four shells.

## Switching on the field

Let the electron have charge $-e$ with $e>0$, and let $B$ point along $+z$. The momentum in the kinetic energy becomes $\mathbf p+e\mathbf A$. I choose $\mathbf A=\tfrac B2(-y,x)$, for which $\partial_xA_y-\partial_yA_x=B$. Since $\nabla\cdot\mathbf A=0$, the operators $\mathbf p\cdot\mathbf A$ and $\mathbf A\cdot\mathbf p$ are equal, and

$$\frac{(\mathbf p+e\mathbf A)^2}{2m}=\frac{p^2}{2m}+\frac em\,\mathbf A\cdot\mathbf p+\frac{e^2A^2}{2m}.$$

The two new terms are

$$\frac em\,\mathbf A\cdot\mathbf p=\frac{eB}{2m}(xp_y-yp_x)=\frac{\omega_c}{2}L_z,\qquad \frac{e^2A^2}{2m}=\frac{e^2B^2r^2}{8m}=\frac12m\frac{\omega_c^2}{4}r^2.$$

The second one has the same form as the bowl and stiffens it. Altogether

$$H=\frac{p^2}{2m}+\frac12m\Omega^2r^2+\frac{\omega_c}{2}L_z,\qquad \Omega=\sqrt{\omega_0^2+\frac{\omega_c^2}{4}}.$$

This is the oscillator already solved, now with a larger $\Omega$, plus a term that is diagonal in the same states. Substituting the two eigenvalues and collecting $n_+$ and $n_-$,

$$E=\hbar\Omega(n_++n_-+1)+\frac{\hbar\omega_c}{2}(n_+-n_-),$$

$$\boxed{E=\hbar\omega_+\left(n_++\tfrac12\right)+\hbar\omega_-\left(n_-+\tfrac12\right),\qquad \omega_\pm=\Omega\pm\frac{\omega_c}{2}}$$

The halves are right because $\tfrac12(\omega_++\omega_-)=\Omega$. These are the Fock–Darwin levels. With $l=n_+-n_-$ and $n=\min(n_+,n_-)$ one has $n_++n_-=2n+|l|$, so an equivalent form is

$$E=(2n+|l|+1)\hbar\Omega+\tfrac12l\hbar\omega_c.$$

Two identities will be used repeatedly:

$$\omega_+-\omega_-=\omega_c,\qquad \omega_+\omega_-=\Omega^2-\frac{\omega_c^2}{4}=\omega_0^2.$$

The spectrum cannot depend on the gauge, since a change of gauge multiplies the wave functions by a phase. This allows a test of the whole derivation. The Hamiltonian was diagonalized with $\mathbf A=(-By,0)$ in a Cartesian basis at $\omega_c=1.5\,\omega_0$. The lowest 15 levels agreed with the boxed formula to $4\times10^{-13}\,\hbar\omega_0$.

## Limit of weak field

For $\omega_c\ll2\omega_0$ the square root expands to $\Omega\approx\omega_0+\omega_c^2/(8\omega_0)$. With $N=n_++n_-$,

$$E\approx(N+1)\hbar\omega_0+\frac{l\hbar\omega_c}{2}+(N+1)\frac{\hbar\omega_c^2}{8\omega_0}.$$

Each shell fans out linearly, and its centre rises quadratically. The linear term is the one that produced the negative energy in the opening. To see how the full formula prevents this, follow a state with $n_+=0$ as $B$ grows at fixed $\omega_0$:

$$\frac{E}{\hbar}=(n_-+1)\Omega-\frac{n_-\omega_c}{2},\qquad \frac{1}{\hbar}\frac{dE}{d\omega_c}=\frac{(n_-+1)\omega_c}{4\Omega}-\frac{n_-}{2}.$$

The derivative vanishes when $\omega_c/(2\Omega)=n_-/(n_-+1)$. Inserting this in $\Omega^2-\omega_c^2/4=\omega_0^2$ gives

$$\Omega=\omega_0\frac{n_-+1}{\sqrt{2n_-+1}},\qquad \omega_c=\frac{2n_-\,\omega_0}{\sqrt{2n_-+1}},\qquad E_{\min}=\hbar\omega_0\sqrt{2n_-+1}.$$

The last expression follows from $E=\hbar\Omega\,[(n_-+1)-n_-^2/(n_-+1)]=\hbar\Omega\,(2n_-+1)/(n_-+1)$. For $n_-=1$ the lowest possible energy is $3\sqrt3=5.196$ meV, reached at $\hbar\omega_c=3.464$ meV, or about 2.0 T. The level that first-order theory sent to $-2.64$ meV at 10 T has turned upward long before, and at 10 T it lies at 9.651 meV.

One feature of the linear regime survives at every field. States with the same $n$ and opposite $l$ have the same $\Omega$ term, so they are split by $|l|\hbar\omega_c$, whatever $\omega_0$ is.

## Limit of strong field

Put $u=\omega_0^2/\omega_c^2\ll1$. Then

$$\Omega=\frac{\omega_c}{2}\sqrt{1+4u}=\frac{\omega_c}{2}(1+2u-2u^2+\dots),$$

and adding or subtracting $\omega_c/2$ gives

$$\omega_+=\omega_c(1+u-\dots),\qquad \omega_-=\frac{\omega_0^2}{\omega_c}(1-u+\dots).$$

The energy tends to $\hbar\omega_c(n_++\tfrac12)$, a Landau level labelled by $n_+$, while the cost of a minus quantum tends to zero. If $\omega_0=0$ from the start, then $\omega_-=0$ and $n_-$ drops out of the energy: each Landau level is infinitely degenerate.

With any bowl present, however, the degeneracy is approached but not reached. Each Landau level is a ladder in $n_-$ with step $\hbar\omega_-$. The approach is also not uniform. The energy is close to the Landau value for $n_-\ll\omega_+/\omega_-$, but a state with $n_->\omega_+/\omega_-$ lies above the bottom of the next ladder, however strong the field.

In the example at 10 T, $\hbar\omega_+=17.785$ meV and $\hbar\omega_-=0.506$ meV. The leading estimate of the step is $\hbar\omega_0^2/\omega_c=0.521$ meV. With $u=(3/17.279)^2=0.030$ the correction lowers it to 0.505 meV. The radial solver, which works with the kinetic angular momentum and never forms $\Omega$, gives 0.506 meV. The ratio $\omega_+/\omega_-$ is 35.1, so the states $n_-=0,\dots,35$, 36 in number, lie below the start of the second ladder.

## What the two frequencies mean

The classical equation of motion is $m\ddot{\mathbf r}=-m\omega_0^2\mathbf r-e\,\mathbf v\times\mathbf B$, with $\mathbf v\times\mathbf B=B(v_y,-v_x)$. For $\zeta=x+iy$ the two components combine, because $v_y-iv_x=-i\dot\zeta$, into

$$\ddot\zeta=-\omega_0^2\zeta+i\omega_c\dot\zeta.$$

The trial motion $\zeta\propto e^{i\lambda t}$ gives $\lambda^2-\omega_c\lambda-\omega_0^2=0$, so $\lambda=\tfrac12\omega_c\pm\Omega$. The roots are $+\omega_+$ and $-\omega_-$: a fast anticlockwise rotation and a slow clockwise one, matching the angular momenta $\pm\hbar$ of the quanta.

At $B=0$ the two rotations have equal frequency, which is why the shells are degenerate. In strong field the fast one becomes cyclotron motion. For the slow one $\ddot\zeta$ can be neglected, leaving $\dot\zeta=-i(\omega_0^2/\omega_c)\zeta$. The orbit centre drifts around the dot at a rate where the bowl's force balances the magnetic force. Written with the bowl's stiffness $K=m\omega_0^2$, the drift frequency is $K/(eB)$, without the mass.

## Between the limits

Two levels coincide only if $\omega_+\Delta n_+=-\omega_-\Delta n_-$ for integers that are not both zero, so degeneracy requires a rational ratio $\omega_+/\omega_-$. Take an integer ratio $k$. Together with $\omega_+\omega_-=\omega_0^2$ this means $\omega_+=\sqrt k\,\omega_0$ and $\omega_-=\omega_0/\sqrt k$, and their difference gives the field:

$$\omega_c=\omega_0\,\frac{k-1}{\sqrt k}.$$

The excitation energy is $\hbar\omega_-(kn_++n_-)=M\hbar\omega_-$. For given $M$, $n_+$ can run from 0 to the integer part of $M/k$, and $n_-$ is then fixed. The degeneracy is therefore

$$g_M=\lfloor M/k\rfloor+1.$$

For $k=1$ this is $M+1$, the shells at zero field. For large $k$ the first $k$ levels are single, the next $k$ double, and so on: a ladder whose upper part is joined by successive Landau branches. The diagonalization quoted above was made at $k=4$, and it found degeneracies 1, 1, 1, 1, 2, 2, 2, 2, 3, as the formula requires.

In the example, $k=2$, 3 and 4 occur at 1.228, 2.005 and 2.604 T. At 2 T the dot is just short of $k=3$. With $\hbar\Omega=3.462$, $\hbar\omega_+=5.190$ and $\hbar\omega_-=1.734$ meV,

$$E(1,0)=3.462+5.190=8.652\ \text{meV},\qquad E(0,3)=3.462+3\times1.734=8.664\ \text{meV}.$$

The pair is only about 0.01 meV apart and meets at 2.005 T. At 2 T the radial solver reproduced 14 levels, two for each $l$ from $-3$ to 3, within a relative error of $7\times10^{-6}$.

## Size of the states, and the Landau count

The mean square radius follows from

$$r^2=\frac{\hbar}{2m\Omega}\left[(a_x+a_x^\dagger)^2+(a_y+a_y^\dagger)^2\right].$$

Since $a_x^2+a_y^2=2a_+a_-$ changes both quantum numbers, it and its adjoint have no diagonal element. What remains is $2a_x^\dagger a_x+2a_y^\dagger a_y+2$, so

$$\langle r^2\rangle=\ell^2(n_++n_-+1),\qquad \ell=\sqrt{\frac{\hbar}{m\Omega}}.$$

The length $\ell$ shrinks from 19.5 nm at zero field to 11.2 nm at 10 T.

The states with $n_+=0$ have a simple form. In coordinates,

$$a_-^\dagger=\frac12\left[\frac{x-iy}{\ell}-\ell(\partial_x-i\partial_y)\right].$$

The derivative $\partial_x-i\partial_y$ gives zero on any function of $x-iy$, and on $e^{-r^2/2\ell^2}$ it gives the factor $-(x-iy)/\ell^2$. Each application of $a_-^\dagger$ thus multiplies by $(x-iy)/\ell$, and

$$|\psi_{0,n_-}|^2=\frac{1}{\pi\ell^2}\,\frac{(r^2/\ell^2)^{n_-}}{n_-!}\,e^{-r^2/\ell^2}.$$

Add the first $M$ of these densities. Well inside the edge radius $\sqrt M\,\ell$ the sum is nearly the full exponential series, which cancels the Gaussian and leaves a flat density

$$\frac{1}{\pi\ell^2}=\frac{m\Omega}{\pi\hbar}\;\longrightarrow\;\frac{m\omega_c}{2\pi\hbar}=\frac{eB}{h}.$$

This recovers the Landau degeneracy per unit area and spin. In the dot the density is higher by the factor $2\Omega/\omega_c$. At 10 T the values are 2.56 and 2.42 states per 1000 nm², a ratio of 1.06. The sum of 20 numerically computed states, taken 20 nm from the centre with the edge at 50 nm, matched the flat value within 0.2%.

## Beside a real dot

The parameters are rough but typical of a gate-defined dot in an epitaxial GaAs/AlGaAs quantum well. There $\omega_c=\omega_0$ at 1.7 T, so a laboratory magnet covers both regimes. A self-assembled InAs-type dot is much stiffer. With roughly 50 meV and mass 0.07, equality needs about 30 T, and at 10 T such a dot is still on the shell side.

The assumption that matters most is that there is one electron. Two electrons in the Gaussian ground state have a separation $s$ with density $e^{-s^2/2\ell^2}/(2\pi\ell^2)$. The mean of $1/s$ is $\ell^{-2}\int_0^\infty e^{-s^2/2\ell^2}ds=\sqrt{\pi/2}/\ell$. For relative permittivity 12.9 the first-order repulsion is 7.2 meV at zero field and 12.5 meV at 10 T. These first-order values exceed the level spacing, so they are only upper bounds on the cost of the second electron. A layer of finite thickness lowers them somewhat. More importantly, the electrons avoid each other, and at 10 T the pair leaves the Gaussian for a state with relative angular momentum. Solving the relative motion of the pair gives roughly 5 meV at both fields, which is still larger than $\hbar\omega_0$ and far larger than the ladder step. The formula therefore does not give the energies for adding further electrons.

For the single electron, the other corrections must be compared with the ladder step of 0.506 meV at 10 T or, where a value is given at zero field, with the shell spacing of 3 meV:

- **Spin.** With the bulk GaAs value $|g|=0.44$ the Zeeman splitting is 0.255 meV, half a step; in a GaAs/AlGaAs well about 12 nm wide $|g|$ is somewhat smaller, and so is the splitting. Each level becomes a pair, and the ladders of the two spins interleave.
- **Temperature.** At 0.3 K, $k_BT=0.026$ meV and the steps are well separated on the thermal scale. At 5.9 K, $k_BT$ equals the step.
- **Motion across the well.** In a 12 nm well with infinite walls the next subband is 117 meV up; real, finite barriers lower this. The second ladder, 17.8 meV above the first, stays well below it.
- **Mass.** For the two-band dispersion $E(1+E/E_g)=E_1+\hbar^2k^2/2m$, differentiation gives an in-plane mass $m(1+2E/E_g)=m\sqrt{1+4E_1/E_g}$ at small $k$. Here $E_1=117/3=39$ meV is the parabolic well energy and $E_g=1520$ meV, so the mass grows by 5%. With this small-$k$ mass and the stiffness $K$ held fixed, $\hbar\omega_+$ at 10 T falls by 0.82 meV but $\hbar\omega_-$ by less than 0.001 meV, as expected for a drift frequency $K/(eB)$. The in-plane energy at 10 T is itself not small and makes the electron heavier still, so 0.82 meV understates the fall of $\hbar\omega_+$.
- **Shape.** If $\omega_x$ and $\omega_y$ differ by 5% with their mean held at $\omega_0$, the first excited shell is split by 0.15 meV at zero field, while the step at 10 T changes by less than 0.001 meV. The mode equation $(\omega_x^2-\lambda^2)(\omega_y^2-\lambda^2)=\omega_c^2\lambda^2$ shows why. The product of its two frequencies is $\omega_x\omega_y$ and the sum of their squares is $\omega_x^2+\omega_y^2+\omega_c^2$, so their difference is $\sqrt{\omega_c^2+(\omega_x-\omega_y)^2}$. At zero field this is the full splitting $|\omega_x-\omega_y|$. In a strong field, with the mean of $\omega_x$ and $\omega_y$ held fixed, the product and the difference both change only at second order in $\omega_x-\omega_y$, and so do the two frequencies.
- **Anharmonicity.** Multiplying the bowl by $1+r^2/R^2$ with $R=150$ nm splits the third shell by 0.046 meV at zero field. At 10 T the same term matters more for states of large $n_-$, which lie farther out: their steps widen, and fewer than 36 states fit below the second ladder.

Disorder, spin–orbit coupling and the finite depth of the bowl are not sized here. The last sets a limit on the ladder picture, because states of large $n_-$ lie far out, where a real potential is no longer parabolic. The first-order repulsion and the values quoted in the list above are in the numerical output.

## Calculated quantities

```
effective mass / electron mass: 0.067
hbar w0: 3.00 meV
oscillator length at B=0: 19.47 nm
oscillator length at 10 T: 11.15 nm
hbar wc per tesla: 1.7279 meV
columns: B (T); hbar wc, Omega, w+, w- (meV)
  0.0    0.000    3.000    3.000    3.000
  1.0    1.728    3.122    3.986    2.258
  2.0    3.456    3.462    5.190    1.734
  5.0    8.639    5.259    9.579    0.940
 10.0   17.279    9.145   17.785    0.506
2 T level n+=0 n-=0 l=0: 3.462 meV
2 T level n+=0 n-=1 l=-1: 5.196 meV
2 T level n+=0 n-=2 l=-2: 6.930 meV
2 T level n+=1 n-=0 l=1: 8.652 meV
2 T level n+=0 n-=3 l=-3: 8.664 meV
2 T level n+=1 n-=1 l=0: 10.386 meV
10 T level n+=0 n-=0 l=0: 9.145 meV
10 T level n+=0 n-=1 l=-1: 9.651 meV
10 T level n+=0 n-=2 l=-2: 10.158 meV
10 T level n+=0 n-=3 l=-3: 10.664 meV
10 T level n+=1 n-=0 l=1: 26.930 meV
Landau energy hbar wc/2 at 10 T: 8.639 meV
hbar w0^2/wc at 10 T: 0.5209 meV
ladder step at 10 T, radial solver: 0.5061 meV
n+=0 states below n+=1,n-=0 at 10 T: 36
branch density at 10 T: 2.5596 per 1000 nm^2
eB/h at 10 T: 2.4180 per 1000 nm^2
field where w+/w- = 2: 1.228 T
field where w+/w- = 3: 2.005 T
field where w+/w- = 4: 2.604 T
field where wc = w0: 1.736 T
same, dot of 50 meV and mass 0.07: 30.2 T
shell degeneracies found at B=0: [1, 2, 3, 4]
degeneracies found at w+/w-=4: [1, 1, 1, 1, 2, 2, 2, 2, 3]
largest error, other gauge: 3.9e-13 (units of hbar w0)
largest relative error, radial solver: 6.3e-06
Zeeman splitting at 10 T (|g|=0.44): 0.255 meV
kT at 0.3 K: 0.0259 meV
T where kT = hbar w- at 10 T: 5.87 K
Coulomb cost of 2nd electron, B=0: 7.19 meV
Coulomb cost of 2nd electron, 10 T: 12.55 meV
subband spacing, 12 nm infinite well: 116.9 meV
in-plane mass growth, gap 1520 meV: factor 1.0500
its change of hbar w+ at 10 T: -0.824 meV
its change of hbar w- at 10 T: -0.00070 meV
5% ellipticity, split of N=1 at B=0: 0.150 meV
5% ellipticity, change of hbar w- at 10 T: -0.000326 meV
quartic term R=150 nm, N=2 split: 0.0457 meV
```
